# The Conservation Law of a One-Dimensional PT-Symmetric Scatterer

## From two thin layers to the general law

Consider two very thin layers on a line, one that absorbs a particle wave at $x=-a$ and one that amplifies it equally strongly at $x=a$. In atomic units, where $\hbar$ and the particle's mass are one, the potential is

$$V(x)=-i\gamma\,\delta(x+a)+i\gamma\,\delta(x-a),\qquad \gamma>0 .$$

The time dependence is $e^{-iEt}$, with $E=k^2/2$ and $k>0$. With this choice a negative imaginary potential makes a wave decay in time, since $e^{-iVt}$ then has modulus $e^{\mathrm{Im}V\,t}<1$. The left layer is therefore the lossy one. The stationary equation is $\psi''=2(V-E)\psi$. Integrating it across a layer shows that $\psi$ is continuous while its slope jumps by $-2i\gamma\psi$ at $x=-a$ and by $+2i\gamma\psi$ at $x=a$.

Send a unit wave from the left. The solution has three parts:

$$\psi=\begin{cases}e^{ikx}+r_Le^{-ikx}, & x<-a,\\ Ce^{ikx}+De^{-ikx}, & -a<x<a,\\ te^{ikx}, & x>a.\end{cases}$$

Let $g=\gamma/k$, a pure number. At $x=a$, continuity and the slope condition, the latter divided by $ik$, read

$$Ce^{ika}+De^{-ika}=te^{ika},\qquad Ce^{ika}-De^{-ika}=(1-2g)te^{ika}.$$

Half the sum and half the difference give

$$C=(1-g)t,\qquad D=g\,e^{2ika}t .$$

At $x=-a$ the same two conditions are

$$e^{-ika}+r_Le^{ika}=Ce^{-ika}+De^{ika},$$

$$e^{-ika}-r_Le^{ika}=Ce^{-ika}-De^{ika}+2g\left(Ce^{-ika}+De^{ika}\right).$$

Adding them and dividing by $2e^{-ika}$ gives $1=(1+g)C+g\,e^{2ika}D$. Subtracting them and dividing by $2e^{ika}$ gives $r_L=(1-g)D-g\,e^{-2ika}C$. With $C$ and $D$ inserted,

$$\frac1t=1-g^2+g^2e^{4ika},\qquad r_L=2ig(1-g)\sin(2ka)\,t .$$

A wave from the right meets the amplifying layer first. Reflecting the whole arrangement in the origin turns this into the problem just solved with $g$ replaced by $-g$. The transmission amplitude is unchanged, because it contains $g^2$ alone, and

$$r_R=-2ig(1+g)\sin(2ka)\,t .$$

Write $T=|t|^2$, $R_L=|r_L|^2$, $R_R=|r_R|^2$ and $s=\sin(2ka)$. The squared modulus of $1/t$ is

$$\frac1T=(1-g^2)^2+g^4+2g^2(1-g^2)\cos(4ka).$$

Since $(1-g^2)^2+g^4=1-2g^2(1-g^2)$ and $1-\cos(4ka)=2s^2$, this becomes

$$\frac1T=1-4g^2(1-g^2)s^2 .$$

Multiplication by $T$ gives $1-T=-4g^2(1-g^2)s^2T$. The product of the reflection amplitudes, one of them conjugated, is the same quantity:

$$r_L^*r_R=\left[-2ig(1-g)s\,t^*\right]\left[-2ig(1+g)s\,t\right]=-4g^2(1-g^2)s^2T .$$

Hence $r_L^*r_R=1-T$, and the moduli obey $|T-1|=\sqrt{R_LR_R}$.

Several features of the general problem can be seen here. For $g<1$ and $s\neq0$ the transmission exceeds one; for $g>1$ it is below one. At $g=1$ the left reflection vanishes and $T=1$, yet $R_R=16s^2$, so that a scatterer that sends nothing back to the left may reflect strongly to the right. When $s=0$ both reflections vanish and $T=1$.

The ordinary balance $R+T=1$ fails, and the reason is visible in the wave at the two layers. On the right layer $|\psi(a)|^2=T$. On the left layer

$$|\psi(-a)|^2=T\left|1-g+g\,e^{4ika}\right|^2=T\left[1-4g(1-g)s^2\right].$$

The layers have equal strength, but the wave has different intensities on them. The net gain is proportional to the difference, $4g(1-g)s^2T$. The outgoing excess, on the other hand, is

$$R_L+T-1=4g^2(1-g)s^2T\left[(1-g)+(1+g)\right]=8g^2(1-g)s^2T,$$

which is $2g$ times that difference. The factor $2g$ will follow from the continuity equation below.

Now let $V(x)$ be any local, complex potential that satisfies

$$V^*(-x)=V(x).$$

This is PT symmetry: parity P replaces $x$ by $-x$, and time reversal T, acting on a spinless wave, takes the complex conjugate. The real part of $V$ is then even and the imaginary part odd. Each lossy point has an equally strong amplifying point at its mirror position. This is the sense of balanced gain and loss used here. The even real part is a separate requirement: mirrored gain and loss alone do not ensure the law. The weaker condition $\int\mathrm{Im}V\,dx=0$ does not lead to the law, as a counterexample in the second half shows.

The potential is taken to have short range, so that plane waves describe both ends. The two leads have the same $k$, and $E=k^2/2$ is real and positive. Unit waves from the left and from the right define two solutions:

$$\psi_L\to\begin{cases}e^{ikx}+r_Le^{-ikx}, & x\to-\infty,\\ t_Le^{ikx}, & x\to+\infty,\end{cases}$$

$$\psi_R\to\begin{cases}t_Re^{-ikx}, & x\to-\infty,\\ e^{-ikx}+r_Re^{ikx}, & x\to+\infty.\end{cases}$$

For the moment the two transmission amplitudes carry separate names. All four amplitudes are assumed finite; the exception is discussed at the end of this half.

The flux of a solution is $j=\mathrm{Im}(\psi^*\psi')$. Its derivative is $\mathrm{Im}(\psi^*\psi'')$, because $|\psi'|^2$ is real, and the wave equation gives

$$j'=2\,\mathrm{Im}V\,|\psi|^2 .$$

For $\psi_L$ the flux on the far right is $k|t_L|^2$. On the far left,

$$j=k\,\mathrm{Re}\left[1-R_L+r_L^*e^{2ikx}-r_Le^{-2ikx}\right]=k(1-R_L),$$

because the last two terms are a number minus its own conjugate, which is imaginary. Integration of $j'$ from left to right gives

$$R_L+|t_L|^2-1=\frac2k\int\mathrm{Im}V\,|\psi_L|^2dx .$$

For the thin layers the right side is $2g[|\psi(a)|^2-|\psi(-a)|^2]$, in agreement with the explicit result. For $\psi_R$ the fluxes are $k(R_R-1)$ on the right and $-k|t_R|^2$ on the left, and the same formula follows with $R_R$, $t_R$ and $\psi_R$. An odd $\mathrm{Im}V$ would make these integrals vanish if $|\psi|^2$ were even, but a wave sent from one side in general has no such symmetry.

A different combination of solutions is needed, one that pairs each point with its mirror point. It comes from the Wronskian. Let $u$ and $v$ solve the wave equation at the same $E$ with potentials $V_1$ and $V_2$, so that $u''=2(V_1-E)u$ and $v''=2(V_2-E)v$. Define $W=uv'-u'v$. The terms $u'v'$ cancel in the derivative, and

$$W'=uv''-u''v=2(V_2-V_1)uv .$$

Where both potentials vanish, write

$$u=Ae^{ikx}+Be^{-ikx},\qquad v=Fe^{ikx}+Ge^{-ikx}.$$

The two products are

$$uv'=ik\left(AFe^{2ikx}-AG+BF-BGe^{-2ikx}\right),$$

$$u'v=ik\left(AFe^{2ikx}+AG-BF-BGe^{-2ikx}\right),$$

and their difference is

$$W=2ik(BF-AG).$$

The first use of this formula is reciprocity. Take $u=\psi_L$ and $v=\psi_R$, which have the same potential, so that $W$ is constant. On the left $A=1$, $B=r_L$, $F=0$ and $G=t_R$, so $W=-2ikt_R$. On the right $A=t_L$, $B=0$, $F=r_R$ and $G=1$, so $W=-2ikt_L$. Therefore

$$t_L=t_R\equiv t .$$

Neither a real potential nor PT symmetry was needed. The derivation did use locality: the terms in $V$ cancel in $W'$ because $V$ multiplies both functions at the same point.

Next, form the PT partner of the left solution,

$$\varphi(x)=\psi_L^*(-x).$$

Two derivatives with respect to $x$ produce no sign under $x\to-x$. Conjugating the wave equation at the point $-x$, with $E$ real, gives

$$\varphi''(x)=2\left[V^*(-x)-E\right]\varphi(x).$$

The far-left form of $\varphi$ comes from the far-right form of $\psi_L$, and the reverse:

$$\varphi\to\begin{cases}t^*e^{ikx}, & x\to-\infty,\\ e^{ikx}+r_L^*e^{-ikx}, & x\to+\infty.\end{cases}$$

The reflection reverses each plane wave and the conjugation reverses it again, so the exponent of each wave is the same as before. What changes is the side on which it stands and the conjugation of its coefficient.

Take $u=\varphi$ and $v=\psi_R$, without yet assuming PT symmetry. On the right $A=1$, $B=r_L^*$, $F=r_R$ and $G=1$, hence $W=2ik(r_L^*r_R-1)$. On the left $A=t^*$, $B=0$, $F=0$ and $G=t$, hence $W=-2ikT$. The integral of $W'$ equals the right value minus the left value, and division by $2ik$ gives

$$T+r_L^*r_R-1=\frac1{ik}\int\left[V(x)-V^*(-x)\right]\psi_L^*(-x)\,\psi_R(x)\,dx .$$

This defect identity holds for any local short-range potential with finite amplitudes and equal leads. Under PT symmetry the bracket is zero at every point, and

$$r_L^*r_R=1-T,\qquad |T-1|=\sqrt{R_LR_R}.$$

The second equation is the modulus of the first, since $|r_L^*r_R|=\sqrt{R_LR_R}$.

The conserved quantity behind the law is a current that joins mirror points. For one solution $\psi$ paired with its own PT partner, $W$ becomes

$$W=\psi^*(-x)\psi'(x)+[\psi'(-x)]^*\psi(x),$$

where the plus sign comes from differentiating $\psi^*(-x)$. Under PT symmetry it has the same value at all $x$. The ordinary flux compares a wave with itself at one point and changes wherever $\mathrm{Im}V\neq0$; this current does not change.

The complex relation refers to an origin at the centre of PT symmetry. If the scatterer is moved to the right by $b$, the reflected phases change as $r_L\to r_Le^{2ikb}$ and $r_R\to r_Re^{-2ikb}$, while $t$ is unchanged. The product $r_L^*r_R$ acquires the factor $e^{-4ikb}$ and need no longer be real. The moduli do not change, so the law for $T$, $R_L$ and $R_R$ is independent of the origin.

The assumption of finite amplitudes excludes energies at which a purely outgoing wave solves the equation with no input. The two thin layers provide such a case. The product $g^2(1-g^2)$ has its maximum $1/4$ at $g^2=1/2$. If also $s^2=1$, for instance at $ka=\pi/4$, then $1/T=0$. This is a spectral singularity, where $T$ and both reflectances diverge and the law has no finite numbers to relate. The PT partner of the outgoing solution is a purely incoming one, so at the same energy the scatterer can also absorb a suitably prepared pair of waves completely.

## Phases, numbers and departures from the law

The symbols carried over are these. A PT-symmetric potential, $V^*(-x)=V(x)$, stands between leads with equal wave number $k$; $r_L$ and $r_R$ are the reflection amplitudes for waves from left and right, $t$ is the common transmission amplitude, and $R_L$, $R_R$ and $T$ are their squared moduli. With the origin at the symmetry centre, $r_L^*r_R=1-T$. The flux balance for either side of incidence is $R+T-1=(2/k)\int\mathrm{Im}V|\psi|^2dx$. For plane-wave coefficients $A,B$ of $u$ and $F,G$ of $v$, the Wronskian is $2ik(BF-AG)$. In the example of two thin layers, $g$ is the layer strength divided by $k$, and $s=\sin(2ka)$ for layers at $\pm a$.

The law fixes the relative phase of the two reflections. If $T<1$, the product $r_L^*r_R$ is positive and the reflection amplitudes are in phase. If $T>1$, they have opposite signs. If $T=1$, at least one of them is zero.

The phase relative to transmission follows from pairing $\psi_L$ with its own PT partner $\varphi$. On the right the coefficients are $A=1$, $B=r_L^*$, $F=t$ and $G=0$, so the Wronskian is $2ikr_L^*t$. On the left they are $A=t^*$, $B=0$, $F=1$ and $G=r_L$, so it is $-2ikt^*r_L$. Both solve the same equation, the two values agree, and

$$r_L^*t+r_Lt^*=0,\qquad\text{that is,}\qquad \mathrm{Re}(r_Lt^*)=0 .$$

Reflection of the arrangement in the origin exchanges left and right and leaves the PT condition intact. Therefore $\mathrm{Re}(r_Rt^*)=0$ as well. The amplitude $t$ cannot be zero, since $\psi_L$ would then vanish throughout the right lead and hence, by uniqueness, everywhere. With $t=|t|e^{i\theta}$ we may write

$$r_L=i\rho_Le^{i\theta},\qquad r_R=i\rho_Re^{i\theta},\qquad T+\rho_L\rho_R=1,$$

where $\rho_L$ and $\rho_R$ are real and may have either sign.

With waves entering from both sides, let $\mathbf a$ contain the incoming amplitudes from left and right. The outgoing amplitudes on the left and right are $S\mathbf a$, where

$$S=\begin{pmatrix}r_L&t\\ t&r_R\end{pmatrix}.$$

An eigenvector with eigenvalue $e^{i\theta}z$ leaves with $|z|^2$ times its incoming flux. The trace of $S$ is $ie^{i\theta}(\rho_L+\rho_R)$, and its determinant is $-e^{2i\theta}(\rho_L\rho_R+T)=-e^{2i\theta}$. With $h=(\rho_L+\rho_R)/2$ the characteristic equation is

$$z^2-2ihz-1=0,\qquad z=ih\pm\sqrt{1-h^2}.$$

For $|h|<1$ the square root is real and $|z|^2=h^2+1-h^2=1$: both eigenvectors conserve flux, although a wave from one side alone need not. For $|h|>1$ the moduli are $|h|\pm\sqrt{h^2-1}$, whose product is one: one eigenvector is amplified and the other attenuated. At $|h|=1$ the eigenvalues coincide. Since $t\neq0$, $S$ is not a multiple of the unit matrix, so it then has a single independent eigenvector.

The condition can be stated in terms of probabilities. From $4h^2=R_L+R_R+2\rho_L\rho_R$ and $\rho_L\rho_R=1-T$, the range $|h|<1$ is

$$\frac{R_L+R_R}2-T<1 .$$

For the thin layers $h=-2g^2s|t|$. The condition $4g^4s^2T<1$, combined with $1/T=1-4g^2(1-g^2)s^2$, reduces to $4g^2s^2<1$, or $2g|s|<1$. This boundary differs from $g=1$, where $T$ crosses one. For this $S$, whether transmission exceeds one and whether the eigenvectors conserve flux are separate questions. The criterion belongs to this pairing of incoming and outgoing waves and to phases referred to the symmetry centre. If the outputs are ordered so that $t$ stands on the diagonal, the eigenvalues are $e^{i\theta}\left(\sqrt T\pm\sqrt{T-1}\right)$, which have modulus one exactly when $T\le1$. A shift of the origin changes the phases of $r_L$ and $r_R$ in opposite senses and in general changes the eigenvalue moduli of $S$.

For a numerical example take an electron and two layers of width $L=5$ angstrom with round model parameters. The left layer has $V=1-i$ eV and the right layer $V=1+i$ eV. Inside a layer let $q=\sqrt{2(E-V)}$ in atomic units. The solution that starts with value $\psi_0$ and slope $\psi_0'$ is $\psi_0\cos qx+(\psi_0'/q)\sin qx$, so value and slope cross the layer through

$$P=\begin{pmatrix}\cos qL&q^{-1}\sin qL\\ -q\sin qL&\cos qL\end{pmatrix}.$$

The product $P_{\rm tot}=P_{\rm right}P_{\rm left}$ connects the outer edges at $\mp L$. Matching a wave from the left requires

$$P_{\rm tot}\left[e^{-ikL}\begin{pmatrix}1\\ik\end{pmatrix}+r_Le^{ikL}\begin{pmatrix}1\\-ik\end{pmatrix}\right]=te^{ikL}\begin{pmatrix}1\\ik\end{pmatrix},$$

two linear equations for $r_L$ and $t$. A wave from the right gives another pair. Neither pair presupposes the law.

At 2 eV, where $k=0.7245$ per angstrom, the solution has $T=0.4714$, $R_L=0.0501$ and $R_R=5.5742$. The two sides of the law are

$$|0.4714-1|=0.5286,\qquad\sqrt{0.0501\times5.5742}=0.5286,$$

evaluated with the unrounded values. The two reflectances differ by a factor of about 110, yet their geometric mean is fixed by $T$. For a wave from the left the lossy layer contributes $-1.0776$ to the flux balance and the amplifying layer $0.5991$. Their sum, $-0.4785$, equals $R_L+T-1$. From the right the contributions are $-3.9467$ and $8.9922$, with sum $5.0456=R_R+T-1$. The same scatterer is a net absorber from one side and a net amplifier from the other.

The signed reflections at this energy are $\rho_L=-0.2239$ and $\rho_R=-2.3610$. They have the same sign, as $T<1$ requires, and $h=-1.2924$. The eigenvalue moduli are

$$1.2924\pm\sqrt{1.2924^2-1}=2.111\ \text{and}\ 0.474 .$$

One two-sided input therefore leaves with about 4.5 times its flux, the other with about 0.22 times.

At 4.5 eV the result is $T=1.1401$, $R_L=0.0416$ and $R_R=0.4715$. Now $T-1=0.1401$, and the root of the product of the reflectances is again $0.1401$. The signed reflections are $0.2040$ and $-0.6867$, of opposite sign. Their half-sum is $-0.2413$, and both eigenvalues have modulus one. One-sided inputs still gain flux: the excess is $0.1817$ from the left and $0.6116$ from the right.

Between these energies $\rho_L$ changes sign. The zero lies at 3.559 eV, where the left reflection vanishes, $T=1$ and the right reflectance is 1.180. A scan from 2 to 8 eV in steps of 0.02 eV found one more sign change of a reflection, again on the left, at 6.389 eV, where the right reflectance is 0.024. Such a scan can miss two zeros of the same reflection within one step. If there are none, $T$ exceeds one between the two energies and is below one in the rest of the scanned range.

A potential without sharp edges gives a separate test. With $y=x/(3\ \text{angstrom})$, the choice

$$V(x)=(0.8+1.2\,iy)e^{-y^2}\ \text{eV}$$

is PT symmetric. The wave equation was integrated numerically from $-20$ to $20$ angstrom at 0.5, 2 and 5 eV. The largest absolute error in reciprocity, in the complex and modulus forms of the law, and in the two phase relations was $7.4\times10^{-12}$.

Equal total gain and loss are not sufficient. Keep the left layer and replace the right one by a layer of half the width, 2.5 angstrom, with $V=1+2i$ eV. The integral of $\mathrm{Im}V$ is $-5+5=0$ eV angstrom, but mirror points no longer match. The difference $|T-1|-\sqrt{R_LR_R}$ is then $-0.120$ at 2 eV and $-0.109$ at 4.5 eV.

The converse also needs care: the modulus law does not prove PT symmetry. For any real potential the flux balance gives $R_L=R_R=1-T$, so the modulus law holds even when the potential is not even. If a real potential is PT symmetric, it is even, and $r_L=r_R$.

A likely imperfection is gain weaker than loss. Let the right layer have $\mathrm{Im}V=(1-\varepsilon)$ eV, all else in the example being fixed. With $\gamma$ now the imaginary strength of a layer in atomic units, $V(x)-V^*(-x)=-i\gamma\varepsilon$ throughout both layers, and the defect identity becomes

$$T+r_L^*r_R-1=-\frac{\gamma\varepsilon}k\int_{-L}^{L}\psi_L^*(-x)\psi_R(x)\,dx .$$

At 4.5 eV a deficit of 1% lowers $T$ from 1.140 to 1.122 and gives a defect of modulus 0.0144. The modulus law is then missed by $-0.0144$, about 12% of the remaining $T-1$. A deficit of 10% lowers $T$ to 0.971 and gives a defect of modulus 0.134, while the modulus law is missed by $-0.076$. The second miss is smaller than the defect because $T$ has passed below one and the modulus discards that sign. In general the miss cannot exceed the modulus of the defect, by the triangle inequality. It can be much smaller: in this example it returns to zero at a deficit of about 14%, so a small miss does not show that gain and loss are matched.

The thin layers show how this sensitivity scales. For small $g$ and a small deficit $\varepsilon$, both $\psi_L^*(-x)$ and $\psi_R(x)$ may be replaced by the free waves $e^{ikx}$ and $e^{-ikx}$, whose product is one. Each layer contributes $-g\varepsilon$, so the defect is $-2g\varepsilon$ to leading order, whereas the ideal $T-1$ is $4g^2s^2$. Their ratio has modulus $\varepsilon/(2gs^2)$. For weak thin layers at fixed $s\neq0$, the fractional mismatch must therefore be small compared with $2gs^2$ for the law to be resolved. At a given fractional mismatch, weaker gain in such layers makes the law harder to observe.

Finite energy resolution has another effect. If the potential is PT symmetric at every energy in the spread, as in this model, the law holds at each of them, but an experiment may average the probabilities with a positive weight. Denoting averages by angle brackets,

$$|\langle T\rangle-1|\le\langle|T-1|\rangle=\left\langle\sqrt{R_LR_R}\right\rangle\le\sqrt{\langle R_L\rangle\langle R_R\rangle}.$$

The first step is the triangle inequality and the last is the Cauchy–Schwarz inequality. For a Gaussian spread of 0.1 eV rms about 4.5 eV the outer members are 0.1387 and 0.1393. In this example the spread separates them far less than a 1% deficit of gain does.

The electron in this example is a particle in a model wave equation, not a proposal for an electronic amplifier. An outgoing electron mode that depends linearly on incoming modes and on independent noise modes must obey the fermion anticommutation rule. The squared coefficients, noise included, then add up to one, so no single coefficient can give $T>1$ or $R>1$.

Light in layered media is a closer real case. At normal incidence and fixed frequency, a nonmagnetic medium of refractive index $n$ between leads of real index $n_0$ obeys the same equation with $n^2/n_0^2=1-V/E$. The example at 4.5 eV corresponds to $n^2/n_0^2=0.78\pm0.22i$, or $n/n_0\approx0.891\pm0.125i$. The intensity gain or loss over one lead wavelength has an exponent of about $4\pi\times0.125\approx1.6$. A strongly pumped semiconductor has, as a rough typical figure, a gain of $10^3$ per cm; over a wavelength of about half a micrometre in the material the exponent is 0.05. The example's gain per wavelength is thus some thirty times larger than that rough figure, and its value of $T-1$ should not be expected from semiconductor layers that are equally thin compared with the wavelength. In a real device the match of gain and loss must also be arranged, since pumping sets the gain and absorption the loss. The match also depends on frequency. Suppose the loss and the gain come from resonance lines of the same centre, width and strength, which add $\chi$ and $-\chi$ to $n^2$ in the two layers. The PT condition then requires $\mathrm{Re}\,\chi=0$, which holds at the line centre but not beside it, so the law is not ensured across the line and the averaging bound above does not carry over. In the example a 1% mismatch already moves $T-1$ from 0.140 to 0.122. The scaling for thin layers, in which weaker gain means a larger relative effect, applies when nothing is reflected in the absence of gain and loss. If the real index also changes and the passive structure reflects, $T-1$ tends to minus the passive reflectance as the gain vanishes, while the defect at a fixed fractional mismatch tends to zero. The relative effect then becomes small in the limit of weak gain, where the law reduces to the ordinary balance $R+T=1$. That limit is reached only when the defect is small compared with the passive reflectance. The example at 4.5 eV has a passive reflectance of only $4\times10^{-4}$; with its gain and loss reduced thirtyfold, $T-1$ is about $-3\times10^{-4}$, and a 1% mismatch gives a defect about 1.5 times $|T-1|$. The remaining figures are in the numerical output below.

## Numbers as computed

```
Layer width: 5.0 angstrom
Real potential: 1.0 eV
Loss and gain strength |Im V|: 1.0 eV
Smooth potential, largest error: 7.4e-12 (no unit)
Energy: 2.0 eV
  k: 0.72453 1/angstrom
  T: 0.471405
  R_left, R_right: 0.050126, 5.574163
  |T-1|: 0.528595
  sqrt(R_left R_right): 0.528595
  rho_L, rho_R: -0.223889, -2.360967
  Left input, loss and gain: -1.077569, 0.599100
  Left input, R+T-1: -0.478469
  Right input, loss and gain: -3.946665, 8.992233
  Right input, R+T-1: 5.045568
  h: -1.292428
  |S eigenvalues|: 0.473667, 2.111189
Energy: 4.5 eV
  k: 1.08679 1/angstrom
  T: 1.140062
  R_left, R_right: 0.041606, 0.471498
  |T-1|: 0.140062
  sqrt(R_left R_right): 0.140062
  rho_L, rho_R: 0.203976, -0.686657
  Left input, loss and gain: -0.726917, 0.908585
  Left input, R+T-1: 0.181668
  Right input, loss and gain: -3.212104, 3.823664
  Right input, R+T-1: 0.611560
  h: -0.241341
  |S eigenvalues|: 1.000000, 1.000000
Reflectionless energies from 2 to 8 eV:
  3.55856 eV, left; T 1.000000, other R 1.180413
  6.38887 eV, left; T 1.000000, other R 0.024316
Non-PT, zero integral of Im V; |T-1|-sqrt(R_left R_right):
  at 2.0 eV: -0.120486
  at 4.5 eV: -0.108817
Weaker gain at 4.5 eV:
  gain deficit 1 %: T 1.121677
    |T+conj(r_L)r_R-1|: 0.014379
    |T-1|-sqrt(R_left R_right): -0.014369
  gain deficit 10 %: T 0.971091
    |T+conj(r_L)r_R-1|: 0.133954
    |T-1|-sqrt(R_left R_right): -0.076157
Energy spread at 4.5 eV: 0.1 eV (rms)
  |mean T-1|: 0.138668
  sqrt(mean R_left mean R_right): 0.139336
```
